Dear colleague,

The electrons detached from H⁻ by linearly polarised light obey three rules in the model below. Their energies form a comb, each tooth vanishes at a definite intensity, and the parity of the photon number n fixes how it vanishes. Here is the full derivation, so that you can check each step.

1. PREMISES AND UNITS

I use atomic units, ħ = mₑ = e = 1, so the electron has charge −1. The field points along z and is uniform over the anion: F(t) = F cos ωt, with period T = 2π/ω. With A₀ = F/ω I write A(t) = −A₀ sin ωt, so that dA/dt = −F(t). The electron's energy in the field is zF(t).

Premise (a): one active electron sits in a well of zero range, in the s state

φ₀(r) = √(κ/2π) e^(−κr)/r, with energy −Iₚ = −κ²/2.

Premise (b): once the field has acted on the bound electron, the electron moves in the field alone. This leaves out the later pull of the well, and with it the depletion and the shift of the bound level.

2. THE AMPLITUDE

Let U(t,t′) be the full propagator, with well and field. Treating zF(t) as the perturbation gives the identity

|Ψ(t)⟩ = e^(iIₚt)|φ₀⟩ − i ∫ᵗ dt′ U(t,t′) zF(t′) e^(iIₚt′)|φ₀⟩.

By premise (b), U is replaced by the propagator without the well. Its solutions are the Volkov states

ψ(r,t) = (2π)^(−3/2) exp[i q(t)·r − (i/2) ∫ᵗ q² dt′], q(t) = p + A(t)ẑ.

To check this, differentiate: i ∂ψ/∂t = (−r·dq/dt + q²/2)ψ = (zF(t) + q²/2)ψ, and −½∇²ψ = (q²/2)ψ. The Schrödinger equation holds.

Now project |Ψ⟩ on a Volkov state. The first term gives an overlap that stays bounded in time, so it adds nothing to a rate. The second gives

a(p) = −i ∫ dt F(t) ⟨q(t)|z|φ₀⟩ e^(iS(t)), dS/dt = q²/2 + Iₚ.

3. THE COMB AND THE CLOSING OF A CHANNEL

Write p∥ for the component of p along the field. Then

q² = p² − 2p∥A₀ sin ωt + A₀² sin² ωt.

The cycle average of A²/2 is the ponderomotive energy Uₚ = A₀²/4 = F²/(4ω²). With u = Uₚ/ω and ζ = p∥A₀/ω, integration gives

S(t) = Ωt + ζ cos ωt − (u/2) sin 2ωt, Ω = p²/2 + Iₚ + Uₚ.

No constant depending on p∥ appears if the field is switched on infinitely slowly, since the integral of A is then (A₀/ω) cos ωt. The Volkov states also return to plane waves when the field is switched off in the same way. The phase that Uₚ adds during switching is the same for all p and drops out of every probability.

Apart from e^(iΩt), the integrand of a(p) has period T. Expanding that periodic factor in a Fourier series and integrating over time gives

a(p) = −2πi Σₙ Mₙ(p) δ(Ω − nω),

Mₙ(p) = (1/T) ∫₀ᵀ dt F(t) ⟨q|z|φ₀⟩ e^(iS), taken at Ω = nω.

The delta function fixes the kinetic energy p²/2 of the electron after the slow switch-off:

Eₙ = nω − Iₚ − Uₚ.

Neighbouring teeth are ω apart. A real momentum requires Eₙ ≥ 0, so a channel with nω > Iₚ closes when Uₚ rises to

Uₙ = nω − Iₚ.

4. ONE INTEGRAL OVER THE CYCLE

The momentum wave function of the bound state is

φ̃(q) = √κ / [π(q² + κ²)].

Since ⟨q|z|φ₀⟩ = i ∂φ̃/∂q∥ and dq∥/dt = −F(t), the factor in Mₙ is a total derivative:

F(t)⟨q|z|φ₀⟩ = −i dφ̃(q(t))/dt.

Integrate by parts over one cycle. At Ω = nω the product φ̃e^(iS) is periodic, so the boundary term vanishes and

Mₙ = −(1/T) ∫₀ᵀ dt φ̃ (dS/dt) e^(iS).

But dS/dt = (q² + κ²)/2, which cancels the denominator of φ̃. With φ = ωt,

Mₙ = −(√κ/2π) Gₙ(ζ),

Gₙ(ζ) = (1/2π) ∫₀^2π dφ exp{i[nφ + ζ cos φ − (u/2) sin 2φ]}.

5. TWO SADDLES AND THE FINAL PARITY

The phase S is stationary where q² = −κ². At p = 0 this means sin φ = ±iκ/A₀. Define θ > 0 by sinh θ = κ/A₀. The saddles in the upper half plane are then, in each cycle,

φ₁ = iθ and φ₂ = π + iθ.

The integrand is analytic and periodic, so the integration line can be raised to Im φ = θ. At ζ = 0 its modulus there is exp[−nθ + (u/2) sinh 2θ cos(2 Re φ)], which peaks exactly at the two saddles. At threshold nω = Iₚ + Uₚ, hence n = u cosh 2θ.

A small ζ changes the exponent to first order by iζ cos φ at each saddle, where cos φ₁ = cosh θ and cos φ₂ = −cosh θ. The step of π between the saddles supplies e^(iπn) = (−1)ⁿ. For large n at fixed u/n and fixed ζ, the Gaussian integrals give to leading order

Gₙ ≈ D [e^(iζ cosh θ) + (−1)ⁿ e^(−iζ cosh θ)],

D = exp[−nθ + (u/2) sinh 2θ] / √(4πu sinh 2θ).

The bracket is 2 cos(ζ cosh θ) for even n and 2i sin(ζ cosh θ) for odd n. So at ζ = 0 the two bursts of each cycle add for even n and cancel for odd n.

This parity does not depend on the saddle estimate. Replace φ by φ + π in the full integral: nφ gains nπ, cos φ changes sign and sin 2φ stays. Therefore

Gₙ(−ζ) = (−1)ⁿ Gₙ(ζ), and Mₙ(−p) = (−1)ⁿ Mₙ(p).

The final state has parity (−1)ⁿ. Even n contains even angular momenta l, and odd n contains odd l.

6. THE THRESHOLD LAWS

Squaring the delta function in a(p) and dividing by the duration gives the rate of channel n:

Γₙ = 2π ∫ d³p |Mₙ|² δ(p²/2 − Eₙ).

With k = √(2Eₙ), the radial integral leaves a factor k. Writing x for the cosine of the emission angle, we get

Γₙ = κk ∫₋₁¹ dx |Gₙ(kA₀x/ω)|².

As Eₙ → 0 the argument of Gₙ goes to zero, so its lowest power in ζ decides. Let J(m,y) be the Bessel function of integer order m, for which

J(m,y) = (1/2π) ∫₀^2π dφ exp[i(2mφ − y sin 2φ)].

For even n this gives Gₙ(0) = J(n/2, u/2), and so

Γₙ → 2κk J(n/2, u/2)², proportional to Eₙ^(1/2).

For odd n, Gₙ(0) = 0. The first derivative brings down i cos φ, which is half the sum of e^(iφ) and e^(−iφ), times i. Hence

Gₙ(ζ) → (iζ/2) B, B = J((n−1)/2, u/2) + J((n+1)/2, u/2).

The integral of x² from −1 to 1 is 2/3, so

Γₙ → κk³A₀²B²/(6ω²), proportional to Eₙ^(3/2).

These are Wigner's laws k^(2l+1) for l = 0 and l = 1.

The coefficients must not vanish at the closing. There u = n − Iₚ/ω, so 0 < u/2 < n/2. For m ≥ 1 the first positive zero of J(m,y) lies above √(m(m+2)), a known bound. For even n, m = n/2 and the zero lies beyond u/2. For odd n, the lower order m = (n−1)/2 satisfies m(m+2) > (m + ½)² = (n/2)² when m ≥ 1, and the higher order has a still larger bound. For n = 1 the lower order is zero, and J(0,y) ≥ 1 − y²/4 > 0 for y < ½. All the Bessel functions involved are therefore positive. They vary smoothly with u, so the powers also hold when you approach the closing by changing the intensity.

The absolute factor can be checked at n = 1 and F → 0. Then B → 1 and the odd formula becomes κk³F²/(6ω⁴). Fermi's golden rule with the absorbing part ½Fz e^(−iωt) gives the same rate.

At fixed ω, Eₙ falls by exactly the amount by which Uₚ rises. An even channel therefore ends with infinite slope of Γₙ against Uₚ, and an odd channel ends with zero slope.

7. YOUR CASE: TWO AND THREE PHOTONS

For H⁻ at a wavelength of 2150 nm, I take an assumed binding energy Iₚ = 0.75 eV. The numbers that follow are those of this model. The photon energy is 0.5767 eV, below Iₚ, so the comb starts at n = 2.

In SI units the cycle-averaged intensity is I = ½ε₀cF², which gives I = 2ε₀cmₑω²Uₚ/e². The two closings are

n = 2: U₂ = 0.403 eV, at I = 9.34 × 10¹¹ W/cm²;
n = 3: U₃ = 0.980 eV, at I = 2.27 × 10¹² W/cm².

At 6 × 10¹¹ W/cm² the ponderomotive energy is 0.259 eV. Both channels are open, with E₂ = 0.144 eV and E₃ = 0.721 eV. Between the two closing intensities the comb starts at n = 3.

To see the threshold laws, lower the intensity slightly from each closing, until Eₙ is first 0.1 meV and then 0.4 meV. I evaluated the full rate integral of section 6 at both energies, using κk = 2√(IₚEₙ) and kA₀/ω = √(8uEₙ/ω). The exponent ln[Γₙ(second)/Γₙ(first)] / ln[Eₙ(second)/Eₙ(first)] comes out as

n = 2: 0.498;
n = 3: 1.498.

Both agree with 1/2 and 3/2 to within one percent: the two-photon channel closes as an s wave, the three-photon channel as a p wave.